# Why the RPA energy has no minimum over nonlocal potentials: a program that tests the result

```python
"""
Result under test: with orbitals and occupations fixed, the direct-RPA energy
strictly increases with every occupied-virtual gap.  A nonlocal potential can
change the gaps at fixed orbitals, so no gapped reference minimizes the energy.
Symbols (Hartree atomic units):
  D      gaps e_a - e_i, one for each occupied-virtual pair
  K      closed-shell Coulomb coupling 2 (ia|jb)
  Omega  RPA excitation energies;  X, Y  RPA amplitudes
  quanta sum over modes of Y^2 for each pair = dE_c/dD
  s      factor multiplying the one-electron Hamiltonian, measured from midgap
  floor  -Tr K / 2, the limit of E_c when all gaps close in a finite basis
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh, expm
from pyscf import gto, scf, ao2mo

rng = np.random.default_rng(7)
BOND, ANGLE = 0.96, 104.5


def water(basis):
    geometry = f"O; H 1 {BOND}; H 1 {BOND} 2 {ANGLE}"
    mol = gto.M(atom=geometry, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mol, mf


def coupling(mol, orbitals, nocc):
    occ, vir = orbitals[:, :nocc], orbitals[:, nocc:]
    npair = occ.shape[1] * vir.shape[1]
    integrals = ao2mo.kernel(mol, (occ, vir, occ, vir), compact=False)
    K = 2 * integrals.reshape(npair, npair)
    return 0.5 * (K + K.T)


def pair_gaps(energies, nocc):
    return (energies[None, nocc:] - energies[:nocc, None]).ravel()


def rpa(D, K):
    """Correlation energy from the modes, and sum of Y^2 for each pair."""
    root = np.sqrt(D)
    M = np.diag(D**2) + 2 * root[:, None] * K * root[None, :]
    squares, Z = np.linalg.eigh(M)
    assert squares.min() > 0
    omega = np.sqrt(squares)
    energy = 0.5 * (omega.sum() - D.sum() - np.trace(K))
    plus = root[:, None] * Z / np.sqrt(omega)
    minus = Z * np.sqrt(omega) / root[:, None]
    Y = 0.5 * (plus - minus)
    return energy, (Y**2).sum(axis=1)


def rpa_frequency(D, K, points=80):
    """Correlation energy from the imaginary-frequency integral."""
    x, w = np.polynomial.legendre.leggauss(points)
    u = 2 * (1 + x) / (1 - x)
    weight = 4 * w / (1 - x)**2
    F = 2 * D / (D**2 + u[:, None]**2)
    sign, logdet = np.linalg.slogdet(np.eye(len(D)) + F[:, :, None] * K)
    assert np.all(sign > 0)
    return weight @ (logdet - F @ np.diag(K)) / (2 * np.pi)


mol, mf = water("cc-pvdz")
nocc = mol.nelectron // 2
C, e, S = mf.mo_coeff, mf.mo_energy, mf.get_ovlp()
nmo = len(e)
K = coupling(mol, C, nocc)
D = pair_gaps(e, nocc)
gap = e[nocc] - e[nocc - 1]
midgap = 0.5 * (e[nocc] + e[nocc - 1])
Ec, quanta = rpa(D, K)
floor = -0.5 * np.trace(K)

# Mode sum against the frequency integral.
Ec_freq = rpa_frequency(D, K)
assert abs(Ec - Ec_freq) < 1e-6

# Slopes: finite differences of the frequency integral against sums of Y^2.
table = quanta.reshape(nocc, nmo - nocc)
slopes = np.concatenate([-table.sum(axis=1), table.sum(axis=0)])
step = 1e-3
numeric = np.zeros(nmo)
for p in range(nmo):
    shift = np.zeros(nmo)
    shift[p] = step
    up = rpa_frequency(pair_gaps(e + shift, nocc), K)
    down = rpa_frequency(pair_gaps(e - shift, nocc), K)
    numeric[p] = (up - down) / (2 * step)
assert np.max(np.abs(numeric - slopes)) < 3e-6
assert quanta.min() > 0

# Other orbitals and arbitrary energies: lowering any one gap lowers E_c.
falls = []
for trial in range(6):
    A = 0.2 * rng.normal(size=(nmo, nmo))
    K_rot = coupling(mol, C @ expm(A - A.T), nocc)
    levels = np.concatenate([-rng.uniform(0.1, 3, nocc),
                             rng.uniform(0.1, 3, nmo - nocc)])
    D_rand = pair_gaps(levels, nocc)
    before = rpa(D_rand, K_rot)[0]
    for k in rng.choice(len(D_rand), 8, replace=False):
        D_low = D_rand.copy()
        D_low[k] *= 0.5
        falls.append(before - rpa(D_low, K_rot)[0])
assert min(falls) > 0


def energy_of_hamiltonian(h):
    """Diagonalize a one-electron Hamiltonian, then evaluate EXX and RPA."""
    levels, orbitals = eigh(h, S)
    density = 2 * orbitals[:, :nocc] @ orbitals[:, :nocc].T
    exx = mf.energy_tot(dm=density)
    coupling_new = coupling(mol, orbitals, nocc)
    corr = rpa(pair_gaps(levels, nocc), coupling_new)[0]
    return levels[nocc] - levels[nocc - 1], exx, corr


# Path 1: all gaps multiplied by s.
h_mid = S @ C @ np.diag(e - midgap) @ C.T @ S
scales = [10.0, 2.0, 1.0, 0.5, 0.1, 1e-2, 1e-4, 1e-6]
path = [energy_of_hamiltonian(s * h_mid) for s in scales]
exx_values = np.array([row[1] for row in path])
corr_values = np.array([row[2] for row in path])
assert np.max(np.abs(exx_values - mf.e_tot)) < 1e-7
assert np.all(np.diff(exx_values + corr_values) < 0)
assert np.all(corr_values > floor)

# Square-root approach to the floor, with a two-sided bound on the remainder.
root = np.sqrt(D)
product = np.linalg.eigvalsh(2 * root[:, None] * K * root[None, :])
lead = 0.5 * np.sqrt(np.clip(product, 0, None)).sum()
for s, corr in zip(scales, corr_values):
    rest = corr - floor - np.sqrt(s) * lead
    assert -0.5 * s * D.sum() - 1e-6 < rest < 1e-6

# Path 2: only the virtual levels are lowered, by a fraction of the gap.
virtual = S @ C[:, nocc:] @ C[:, nocc:].T @ S
fractions = [0.0, 0.5, 0.9, 0.99]
scissor = [energy_of_hamiltonian(h_mid - f * gap * virtual)
           for f in fractions]
assert np.all(np.diff([row[1] + row[2] for row in scissor]) < 0)
assert max(abs(row[1] - mf.e_tot) for row in scissor) < 1e-7

# Raising unwanted virtuals far up gives the subspace value, which is higher.
kept = 10
Ec_sub = rpa(pair_gaps(e[:nocc + kept], nocc),
             coupling(mol, C[:, :nocc + kept], nocc))[0]
raised = e.copy()
raised[nocc + kept:] += 1e4
Ec_raised = rpa(pair_gaps(raised, nocc), K)[0]
assert abs(Ec_raised - Ec_sub) < 2e-3
assert Ec < Ec_sub

# Larger basis: the floor drops.
mol_t, mf_t = water("cc-pvtz")
K_t = coupling(mol_t, mf_t.mo_coeff, nocc)
Ec_t = rpa(pair_gaps(mf_t.mo_energy, nocc), K_t)[0]
floor_t = -0.5 * np.trace(K_t)
assert floor_t < floor

# Hydrogenic 1s orbital: exchange-type sum over a complete set for each l.
# The sine series converges as 1/N; two lengths remove the leading error.
R, nmax = 12.0, 400
r = np.linspace(0, R, 6001)
u1s = 2 * r * np.exp(-r)
mean_inverse_r = trapezoid(4 * r * np.exp(-2 * r), r)
l_sums = []
for l in range(4):
    terms = np.zeros(nmax)
    for n in range(1, nmax + 1):
        f = u1s * np.sqrt(2 / R) * np.sin(n * np.pi * r / R)
        inner = cumulative_trapezoid(f * r**l, r, initial=0)
        outer = np.zeros_like(r)
        outer[1:] = f[1:] * inner[1:] / r[1:]**(l + 1)
        terms[n - 1] = 2 * trapezoid(outer, r)
    l_sums.append(2 * terms.sum() - terms[:nmax // 2].sum())
assert np.max(np.abs(np.array(l_sums) - mean_inverse_r)) < 0.02

# Local potentials that keep every orbital of a grid Hamiltonian.
ngrid = 30
grid = np.linspace(-1, 1, ngrid)
h_grid = (np.diag(1 + 0.1 * grid**2 + 0.05 * grid)
          - 0.5 * np.eye(ngrid, k=1) - 0.5 * np.eye(ngrid, k=-1))
phi = np.linalg.eigh(h_grid)[1]
first, second = np.triu_indices(ngrid, 1)
mixing = (phi[:, first] * phi[:, second]).T
singular = np.linalg.svd(mixing, compute_uv=False)
free_local = int(np.sum(singular < 1e-10))
assert free_local == 1 and singular[-2] > 1e-3

hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
print(f"Water: O-H {BOND} angstrom, angle {ANGLE} degrees")
print(f"cc-pVDZ: {nocc} occupied, {nmo - nocc} virtual, {len(D)} pairs")
print(f"HF HOMO energy {e[nocc - 1]:.5f} hartree")
print(f"HF LUMO energy {e[nocc]:.5f} hartree")
print(f"HF gap {gap:.5f} hartree")
print(f"E_EXX {mf.e_tot:.6f} hartree")
print(f"E_c, mode sum {Ec:.6f} hartree")
print(f"E_c, frequency integral {Ec_freq:.6f} hartree")
print(f"dE/de LUMO, from Y {slopes[nocc]:.6f} (dimensionless)")
print(f"dE/de LUMO, finite difference {numeric[nocc]:.6f}")
print(f"dE/de HOMO, from Y {slopes[nocc - 1]:.6f} (dimensionless)")
print(f"dE/de HOMO, finite difference {numeric[nocc - 1]:.6f}")
print(f"Smallest pair slope dE/dD {quanta.min():.3e}")
print(f"Sum of all pair slopes {quanta.sum():.6f}")
print(f"Random one-gap halvings tested {len(falls)}, all lower E_c")
print("All gaps times s: s, gap, E_EXX, E_c, E (hartree)")
for s, (g, x, c) in zip(scales, path):
    print(f"  {s:7.0e} {g:.3e} {x:.6f} {c:.6f} {x + c:.6f}")
print(f"Floor of E_c, cc-pVDZ {floor:.6f} hartree")
print(f"Coefficient of sqrt(s) {lead:.5f} hartree")
fall = Ec - floor
print(f"E_c(s=1) minus floor {fall:.5f} hartree = {fall * hartree_ev:.2f} eV")
print("Virtuals lowered by fraction of gap: fraction, gap, E_c, E (hartree)")
for f, (g, x, c) in zip(fractions, scissor):
    print(f"  {f:.2f} {g:.5f} {c:.6f} {x + c:.6f}")
print(f"E_c with lowest {kept} virtuals only {Ec_sub:.6f} hartree")
print(f"E_c with other virtuals raised by 1e4 {Ec_raised:.6f} hartree")
print(f"cc-pVTZ: {len(mf_t.mo_energy) - nocc} virtual orbitals")
print(f"E_c at HF energies, cc-pVTZ {Ec_t:.6f} hartree")
print(f"Floor of E_c, cc-pVTZ {floor_t:.6f} hartree")
print(f"Hydrogenic 1s, Z=1: <1/r> {mean_inverse_r:.5f} per bohr")
for l, value in enumerate(l_sums):
    print(f"  sum over complete set, l={l}: {value:.4f} hartree")
print(f"Grid points {ngrid}; orbital-preserving local changes {free_local}")
print(f"Smallest nonzero singular value {singular[-2]:.4f}")
print("tests ok")
```

Printed output:

```
Water: O-H 0.96 angstrom, angle 104.5 degrees
cc-pVDZ: 5 occupied, 19 virtual, 95 pairs
HF HOMO energy -0.49295 hartree
HF LUMO energy 0.18510 hartree
HF gap 0.67806 hartree
E_EXX -76.026654 hartree
E_c, mode sum -0.231412 hartree
E_c, frequency integral -0.231412 hartree
dE/de LUMO, from Y 0.005741 (dimensionless)
dE/de LUMO, finite difference 0.005741
dE/de HOMO, from Y -0.020435 (dimensionless)
dE/de HOMO, finite difference -0.020435
Smallest pair slope dE/dD 4.134e-09
Sum of all pair slopes 0.084411
Random one-gap halvings tested 48, all lower E_c
All gaps times s: s, gap, E_EXX, E_c, E (hartree)
    1e+01 6.781e+00 -76.026654 -0.029430 -76.056083
    2e+00 1.356e+00 -76.026654 -0.130275 -76.156928
    1e+00 6.781e-01 -76.026654 -0.231412 -76.258066
    5e-01 3.390e-01 -76.026654 -0.387218 -76.413872
    1e-01 6.781e-02 -76.026654 -0.982598 -77.009252
    1e-02 6.781e-03 -76.026654 -2.096427 -78.123081
    1e-04 6.781e-05 -76.026654 -3.283863 -79.310517
    1e-06 6.781e-07 -76.026654 -3.469683 -79.496337
Floor of E_c, cc-pVDZ -3.491824 hartree
Coefficient of sqrt(s) 22.36626 hartree
E_c(s=1) minus floor 3.26041 hartree = 88.72 eV
Virtuals lowered by fraction of gap: fraction, gap, E_c, E (hartree)
  0.00 0.67806 -0.231412 -76.258066
  0.50 0.33903 -0.265010 -76.291663
  0.90 0.06781 -0.303542 -76.330196
  0.99 0.00678 -0.317743 -76.344397
E_c with lowest 10 virtuals only -0.125281 hartree
E_c with other virtuals raised by 1e4 -0.125344 hartree
cc-pVTZ: 53 virtual orbitals
E_c at HF energies, cc-pVTZ -0.328027 hartree
Floor of E_c, cc-pVTZ -7.048900 hartree
Hydrogenic 1s, Z=1: <1/r> 1.00000 per bohr
  sum over complete set, l=0: 1.0000 hartree
  sum over complete set, l=1: 0.9994 hartree
  sum over complete set, l=2: 0.9983 hartree
  sum over complete set, l=3: 0.9967 hartree
Grid points 30; orbital-preserving local changes 1
Smallest nonzero singular value 0.6624
tests ok
```
